# Half-quantum polarization mismatch between LaAlO₃ and SrTiO₃: test program

```python
"""
Result under test: in nonmagnetic insulating cubic ABO3 with inversion symmetry,
the formal (001) polarization is (e/S)*(Z_B/2) modulo e/S. It is 0 for SrTiO3 and
e/(2S) for LaAlO3, so a 1x1 insulating interface has zero-field bound charge
(n + 1/2) e/S.
S: in-plane cell area; Z_B: atomic number of B; e: elementary charge.
Bulk polarization comes from Berry phases; interface charge comes independently
from site charges in a superlattice. Model lengths are in lattice constants and
model energies in eV. The model has no self-consistent macroscopic field.
The last part treats a LaAlO3 film on SrTiO3 with rough engineering parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

CORE = {"La": 3, "Al": 3, "Sr": 2, "Ti": 4, "O": 4}
ATOMIC_NUMBER = {"La": 57, "Al": 13, "Sr": 38, "Ti": 22, "O": 8}
CATION_LEVEL = {"La": 7.5, "Al": 8.5, "Sr": 8.5, "Ti": 5.0}
ORBITALS = {"La": 1, "Al": 1, "Sr": 1, "Ti": 5, "O": 3}

# Real d orbitals as normalized symmetric traceless tensors.
D_TENSORS = []
for first, second in ((0, 1), (1, 2), (2, 0)):
    tensor = np.zeros((3, 3))
    tensor[first, second] = tensor[second, first] = 1 / np.sqrt(2)
    D_TENSORS.append(tensor)
D_TENSORS.append(np.diag([1, -1, 0]) / np.sqrt(2))
D_TENSORS.append(np.diag([-1, -1, 2]) / np.sqrt(6))


def wrap(value):
    """Representative of a number modulo one, closest to zero."""
    return value - np.round(value)


def unit_cell(material, z_start=0.0, ti_shift=0.0):
    a_ion, b_ion = ("La", "Al") if material == "LAO" else ("Sr", "Ti")
    oxygen_level = -0.5 if material == "LAO" else 0.0
    shift = ti_shift if b_ion == "Ti" else 0.0
    sites = [(a_ion, (0, 0, 0)), ("O", (.5, .5, 0)),
             (b_ion, (.5, .5, .5 + shift)),
             ("O", (0, .5, .5)), ("O", (.5, 0, .5))]
    return [(name, np.array(p, float) + [0, 0, z_start],
             CATION_LEVEL.get(name, oxygen_level)) for name, p in sites]


def coupling(name, displacement):
    """Two-centre coupling of the named atom to the three p orbitals of O."""
    distance = np.linalg.norm(displacement)
    u = displacement / distance
    long_scale = (np.sqrt(.5) / distance) ** 3
    short_scale = (.5 / distance) ** 3
    if name == "O":
        return (.45 * np.outer(u, u) - .05 * np.eye(3)) * long_scale
    if name == "Ti":
        rows = []
        for tensor in D_TENSORS:
            along = u @ tensor @ u
            sigma_part = -1.8 * np.sqrt(1.5) * along * u
            pi_part = .9 * np.sqrt(2) * (tensor @ u - along * u)
            rows.append(sigma_part + pi_part)
        return np.array(rows) * short_scale
    strength = 2.0 * short_scale if name == "Al" else .5 * long_scale
    return (strength * u)[None, :]


def assemble(atoms, length):
    names = [atom[0] for atom in atoms]
    positions = np.array([atom[1] for atom in atoms])
    counts = np.array([ORBITALS[name] for name in names])
    starts = np.r_[0, np.cumsum(counts)]
    terms = {}
    for cell in itertools.product((-1, 0, 1), repeat=3):
        matrix = np.zeros((starts[-1], starts[-1]))
        translation = np.array([cell[0], cell[1], cell[2] * length])
        vectors = positions[None] + translation - positions[:, None]
        distances = np.linalg.norm(vectors, axis=2)
        for i, j in np.argwhere((distances > .1) & (distances < .8)):
            if names[j] != "O":
                continue
            factor = .5 if names[i] == "O" else 1.0
            matrix[starts[i]:starts[i + 1], starts[j]:starts[j + 1]] += \
                factor * coupling(names[i], vectors[i, j])
        if cell == (0, 0, 0):
            levels = np.repeat([atom[2] for atom in atoms], counts)
            matrix += np.diag(levels / 2)
        if np.any(matrix):
            terms[cell] = matrix
    return dict(names=names, z=positions[:, 2], starts=starts, terms=terms,
                orbital_z=np.repeat(positions[:, 2], counts), length=length,
                core=np.array([CORE[name] for name in names]))


def hamiltonian(crystal, k):
    half = sum(np.exp(2j * np.pi * np.dot(k, cell)) * matrix
               for cell, matrix in crystal["terms"].items())
    return half + half.conj().T


# Time reversal supplies the other half of this in-plane mesh.
K_PARALLEL = [(kx, ky) for kx in (-.375, -.125, .125, .375)
              for ky in (.125, .375)]


def bulk_polarization(crystal, steps=60):
    link = np.exp(-2j * np.pi * crystal["orbital_z"] / steps)
    centres, valence_top, conduction_bottom = [], -np.inf, np.inf
    for kx, ky in K_PARALLEL:
        states = []
        for step in range(steps):
            energy, vectors = np.linalg.eigh(
                hamiltonian(crystal, (kx, ky, step / steps)))
            valence_top = max(valence_top, energy[8])
            conduction_bottom = min(conduction_bottom, energy[9])
            states.append(vectors[:, :9])
        phase = 1.0 + 0j
        for step in range(steps):
            overlap = states[step].conj().T @ (
                link[:, None] * states[(step + 1) % steps])
            determinant = np.linalg.det(overlap)
            phase *= determinant / abs(determinant)
        centres.append(-np.angle(phase) / (2 * np.pi))
    centres = np.array(centres)
    centres = centres[0] + wrap(centres - centres[0])
    polarization = crystal["core"] @ crystal["z"] - 2 * centres.mean()
    return polarization, centres, conduction_bottom - valence_top


def site_charges(crystal, occupied):
    charge = crystal["core"].astype(float)
    valence_top, conduction_bottom = -np.inf, np.inf
    for kx, ky in K_PARALLEL:
        energy, vectors = np.linalg.eigh(hamiltonian(crystal, (kx, ky, 0)))
        density = 2 * np.sum(abs(vectors[:, :occupied]) ** 2, axis=1)
        charge -= np.add.reduceat(density, crystal["starts"][:-1]) \
            / len(K_PARALLEL)
        valence_top = max(valence_top, energy[occupied - 1])
        conduction_bottom = min(conduction_bottom, energy[occupied])
    return charge, conduction_bottom - valence_top


def interface_charge(crystal, charge, centre):
    """Integrate the cell-averaged density between the two bulk midpoints."""
    length, half_window = crystal["length"], crystal["length"] / 4
    offset = (crystal["z"] - centre + length / 2) % length - length / 2
    weight = np.clip(np.minimum(offset + .5, half_window)
                     - np.maximum(offset - .5, -half_window), 0, 1)
    return charge @ weight


def superlattice(cells, ti_shift=0.0):
    atoms = []
    for cell in range(2 * cells):
        material = "LAO" if cell < cells else "STO"
        atoms += unit_cell(material, cell, ti_shift)
    return assemble(atoms, 2 * cells)


# Bulk phases, symmetry quantization and nuclear parity.
bulk = {}
for material in ("LAO", "STO"):
    cell_atoms = unit_cell(material)
    result = bulk_polarization(assemble(cell_atoms, 1))
    bulk[material] = result
    nuclear = sum(ATOMIC_NUMBER[name] * position[2]
                  for name, position, _ in cell_atoms)
    assert result[2] > 1.0
    assert np.max(abs(wrap(2 * result[1]))) < 1e-6
    assert abs(wrap(result[0] - nuclear)) < 1e-6
assert abs(abs(wrap(bulk["LAO"][0] - bulk["STO"][0])) - .5) < 1e-6

# Direct charge count at both interfaces.
CELLS = 8
OCCUPIED = 18 * CELLS
system = superlattice(CELLS)
charges, interface_gap = site_charges(system, OCCUPIED)
sigma_n = interface_charge(system, charges, 0)
sigma_p = interface_charge(system, charges, CELLS)
assert interface_gap > .5
assert abs(charges.sum()) < 1e-8
assert abs(sigma_n - .5) < 1e-3 and abs(sigma_p + .5) < 1e-3
lao_layer = charges[np.isclose(system["z"], CELLS / 2)].sum()
sto_layer = charges[np.isclose(system["z"], 3 * CELLS / 2)].sum()
assert abs(lao_layer - 1) > .02 and abs(sto_layer) > .02

# Broken inversion: the interface relation must also work away from 0 and 1/2.
TI_SHIFT = .03
polar_sto, _, polar_gap = bulk_polarization(
    assemble(unit_cell("STO", ti_shift=TI_SHIFT), 1))
polar_system = superlattice(CELLS, TI_SHIFT)
polar_charges, polar_interface_gap = site_charges(polar_system, OCCUPIED)
polar_sigma = interface_charge(polar_system, polar_charges, 0)
assert min(polar_gap, polar_interface_gap) > .5
assert abs(wrap(polar_sto)) > .01
assert abs(wrap(polar_sigma - polar_sto + bulk["LAO"][0])) < 1e-3

# A local change preserves the charge; a filled paired band changes it by -2.
last_ti = max(i for i, name in enumerate(system["names"]) if name == "Ti")
first_d = system["starts"][last_ti]


def perturbed_charge(orbitals, energy_shift, occupied):
    changed = dict(system)
    changed["terms"] = dict(system["terms"])
    onsite = system["terms"][(0, 0, 0)].copy()
    onsite[orbitals, orbitals] += energy_shift / 2
    changed["terms"][(0, 0, 0)] = onsite
    local_charges, gap = site_charges(changed, occupied)
    assert gap > .5
    return interface_charge(changed, local_charges, 0)


sigma_shifted = perturbed_charge(np.arange(first_d, first_d + 5), 1.5, OCCUPIED)
sigma_filled = perturbed_charge(np.array([first_d]), -25.0, OCCUPIED + 1)
assert abs(sigma_shifted - .5) < 1e-3
assert abs(sigma_filled + 1.5) < 1e-3

# Rough film parameters, in SI unless the name says otherwise.
a_plane, c_film = .39e-9, .38e-9
eps_film, eps_substrate, eps_electronic = 25.0, 300.0, 4.0
barrier_ev, film_gap_ev = 3.2, 5.6
temperature, carrier_mass, tunnel_mass = 300.0, 1.0, .5
breakdown_mv_cm, attempt_rate = 5.0, 1e14
area = a_plane ** 2
half_quantum = const.e / (2 * area)
field = half_quantum / (const.epsilon_0 * eps_film)
drop = field * c_film
critical = const.epsilon_0 * eps_film * barrier_ev / half_quantum
first_cells = int(np.ceil(critical / c_film))

# Explicit alternating sheets: integrate the field between successive planes.
sheet_count = 12
sheet_charge = np.tile([const.e / area, -const.e / area], sheet_count // 2)
sheet_field = np.cumsum(sheet_charge) / const.epsilon_0
bare_drop = np.sum(sheet_field * c_film / 2) / (sheet_count / 2)
assert np.isclose(bare_drop, half_quantum * c_film / const.epsilon_0, rtol=1e-12)


def minimized_film(cells):
    """Minimize over induced polarization and transferred charge."""
    thickness = cells * c_film
    penalty = const.epsilon_0 * barrier_ev / (half_quantum * thickness)

    def energy(variables):
        induced, transferred = variables
        return ((1 - induced - transferred) ** 2 / 2
                + induced ** 2 / (2 * (eps_film - 1)) + penalty * transferred)

    answer = minimize(energy, [.5, .2], method="L-BFGS-B",
                      bounds=[(0, 1), (0, 1)],
                      options=dict(ftol=1e-15, gtol=1e-9, maxiter=1000))
    induced, transferred = answer.x
    scaled_field = 1 - induced - transferred
    return transferred, scaled_field * half_quantum / const.epsilon_0


thin_transfer, thin_field = minimized_film(3)
thick_transfer, thick_field = minimized_film(10)
assert thin_transfer < 1e-5 and np.isclose(thin_field, field, rtol=1e-3)
assert abs(thick_transfer - (1 - critical / (10 * c_film))) < 1e-4
assert np.isclose(thick_field * 10 * c_film, barrier_ev, rtol=1e-3)

# Continuity of D and of P together gives the equal-field exception.
equal_fields = np.linalg.solve(
    const.epsilon_0 * np.array([[eps_film, -eps_substrate],
                                [eps_film - 1, -(eps_substrate - 1)]]),
    [half_quantum, half_quantum])
assert np.isclose(equal_fields[0], equal_fields[1], rtol=1e-9)
assert abs(equal_fields[0]) > 1e6

# Sizes of neglected effects.
critical_low = critical * 20 / eps_film / c_film
critical_high = critical * 30 / eps_film / c_film
offset_change = .3 / drop
residual_gap = barrier_ev - 3 * drop
thermal_energy = const.k * temperature
thermal_density = (carrier_mass * const.m_e * thermal_energy
                   / (np.pi * const.hbar ** 2)
                   * np.exp(-residual_gap * const.e / (2 * thermal_energy)))
thick_density = thick_transfer * half_quantum / const.e
filling_ev = (np.pi * const.hbar ** 2 * thick_density
              / (carrier_mass * const.m_e * const.e))
lattice_polarization = half_quantum * (eps_film - eps_electronic) / eps_film
ion_displacement = lattice_polarization * area * c_film / (6 * const.e)
zener_length = film_gap_ev / field
film_thickness = first_cells * c_film


def decay_rate(position):
    energy_ev = barrier_ev * position / film_thickness
    return np.sqrt(2 * tunnel_mass * const.m_e * const.e * energy_ev
                   * (1 - energy_ev / film_gap_ev)) / const.hbar


transmission = np.exp(-2 * quad(decay_rate, 0, film_thickness)[0])

print(f"LaAlO3 formal P modulo e/S: {abs(wrap(bulk['LAO'][0])):.4f} e/S")
print(f"SrTiO3 formal P modulo e/S: {abs(wrap(bulk['STO'][0])):.4f} e/S")
print(f"Model gap LaAlO3: {bulk['LAO'][2]:.2f} eV")
print(f"Model gap SrTiO3: {bulk['STO'][2]:.2f} eV")
print(f"Model superlattice gap: {interface_gap:.2f} eV")
print(f"Model LaO layer charge: {lao_layer:.3f} e per cell")
print(f"Model SrO layer charge: {sto_layer:.3f} e per cell")
print(f"TiO2/LaO interface charge: {sigma_n:.5f} e/S")
print(f"AlO2/SrO interface charge: {sigma_p:.5f} e/S")
print(f"Ti displacement in polar test: {TI_SHIFT:.3f} c")
print(f"Polar SrTiO3 P modulo e/S: {wrap(polar_sto):.5f} e/S")
print(f"Polar-test TiO2/LaO charge: {polar_sigma:.5f} e/S")
print(f"Charge after interface Ti level shift: {sigma_shifted:.5f} e/S")
print(f"Charge after filling a paired band: {sigma_filled:.5f} e/S")
print(f"Input in-plane lattice constant: {a_plane*1e9:.3f} nm")
print(f"Input LaAlO3 cell height: {c_film*1e9:.3f} nm")
print(f"Input LaAlO3 relative permittivity: {eps_film:.0f} (no unit)")
print(f"Input SrTiO3 relative permittivity: {eps_substrate:.0f} (no unit)")
print(f"Input transfer barrier: {barrier_ev:.2f} eV")
print(f"Half quantum: {half_quantum*100:.2f} uC/cm2")
print(f"Half-quantum carrier density: {half_quantum/const.e/1e4:.3e} cm^-2")
print(f"Unscreened voltage per cell: {bare_drop:.2f} V")
print(f"Screened LaAlO3 field: {field/1e8:.2f} MV/cm")
print(f"Total charge after screening: {half_quantum/eps_film*100:.2f} uC/cm2")
print(f"Screened voltage per cell: {drop:.3f} V")
print(f"Critical thickness: {critical*1e9:.3f} nm")
print(f"Critical thickness in cells: {critical/c_film:.2f} cells")
print(f"First whole-cell film above threshold: {first_cells} cells")
print(f"Transferred density in 10-cell film: {thick_density/1e4:.3e} cm^-2")
print(f"Field in 10-cell film: {thick_field/1e8:.2f} MV/cm")
print(f"Equal field for zero total charge: {equal_fields[0]/1e8:.2f} MV/cm")
print(f"Threshold for permittivity 20: {critical_low:.2f} cells")
print(f"Threshold for permittivity 30: {critical_high:.2f} cells")
print(f"Threshold change for 0.3 eV offset: {offset_change:.2f} cells")
print(f"Input rough breakdown field: {breakdown_mv_cm:.1f} MV/cm")
print(f"Field over breakdown field: {field/1e8/breakdown_mv_cm:.2f} (no unit)")
print(f"Input LaAlO3 gap: {film_gap_ev:.2f} eV")
print(f"Interior Zener length: {zener_length*1e9:.2f} nm")
print(f"Input tunnelling mass: {tunnel_mass:.2f} electron masses")
print(f"Threshold-film transmission: {transmission:.2e} (no unit)")
print(f"Input attempt rate: {attempt_rate:.1e} s^-1")
print(f"Rough tunnelling time: {1/(attempt_rate*transmission):.2e} s")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input carrier mass: {carrier_mass:.2f} electron masses")
print(f"Residual gap of 3-cell film: {residual_gap:.3f} eV")
print(f"Thermal density in 3-cell film: {thermal_density/1e4:.2e} cm^-2")
print(f"One-band filling energy at 10 cells: {filling_ev:.3f} eV")
print(f"Input electronic permittivity: {eps_electronic:.1f} (no unit)")
print(f"Estimated ionic displacement: {ion_displacement*1e9:.4f} nm")
print(f"Displacement over half cell: {2*ion_displacement/c_film:.3f} (no unit)")
print("done: every assertion held")
```

It prints:

```
LaAlO3 formal P modulo e/S: 0.5000 e/S
SrTiO3 formal P modulo e/S: 0.0000 e/S
Model gap LaAlO3: 7.22 eV
Model gap SrTiO3: 4.25 eV
Model superlattice gap: 4.27 eV
Model LaO layer charge: 1.046 e per cell
Model SrO layer charge: 0.364 e per cell
TiO2/LaO interface charge: 0.50000 e/S
AlO2/SrO interface charge: -0.50000 e/S
Ti displacement in polar test: 0.030 c
Polar SrTiO3 P modulo e/S: 0.17503 e/S
Polar-test TiO2/LaO charge: 0.67505 e/S
Charge after interface Ti level shift: 0.50000 e/S
Charge after filling a paired band: -1.50000 e/S
Input in-plane lattice constant: 0.390 nm
Input LaAlO3 cell height: 0.380 nm
Input LaAlO3 relative permittivity: 25 (no unit)
Input SrTiO3 relative permittivity: 300 (no unit)
Input transfer barrier: 3.20 eV
Half quantum: 52.67 uC/cm2
Half-quantum carrier density: 3.287e+14 cm^-2
Unscreened voltage per cell: 22.60 V
Screened LaAlO3 field: 23.79 MV/cm
Total charge after screening: 2.11 uC/cm2
Screened voltage per cell: 0.904 V
Critical thickness: 1.345 nm
Critical thickness in cells: 3.54 cells
First whole-cell film above threshold: 4 cells
Transferred density in 10-cell film: 2.124e+14 cm^-2
Field in 10-cell film: 8.42 MV/cm
Equal field for zero total charge: -2.16 MV/cm
Threshold for permittivity 20: 2.83 cells
Threshold for permittivity 30: 4.25 cells
Threshold change for 0.3 eV offset: 0.33 cells
Input rough breakdown field: 5.0 MV/cm
Field over breakdown field: 4.76 (no unit)
Input LaAlO3 gap: 5.60 eV
Interior Zener length: 2.35 nm
Input tunnelling mass: 0.50 electron masses
Threshold-film transmission: 2.55e-05 (no unit)
Input attempt rate: 1.0e+14 s^-1
Rough tunnelling time: 3.93e-10 s
Input temperature: 300 K
Input carrier mass: 1.00 electron masses
Residual gap of 3-cell film: 0.488 eV
Thermal density in 3-cell film: 8.68e+08 cm^-2
One-band filling energy at 10 cells: 0.508 eV
Input electronic permittivity: 4.0 (no unit)
Estimated ionic displacement: 0.0266 nm
Displacement over half cell: 0.140 (no unit)
done: every assertion held
```
